# Field-energy gain of metallic and dielectric spherical embryos: test program

```python
"""Field-energy gain of a spherical embryo in a uniform field E0.
Result under test (atomic units, Gaussian electrostatics):
    gain = eps_h * beta * R^3 * E0^2 / 2,
    beta = (eps_i - eps_h) / (eps_i + 2 eps_h).
eps_i, eps_h: permittivities of embryo and host; R: embryo radius.
An ideal metal has beta = 1; eps_i = 3 eps_h should give 0.4.
The gain is the fall in free energy of field plus voltage source.
The direct road is a radial finite-element energy calculation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.special import spherical_in, zeta


def beta_formula(ratio):
    return (ratio - 1) / (ratio + 2)


def solve_sphere(ratio, kappa=0.0, outer=20.0):
    """Solve potential = -f(r) cos(theta), with R = E0 = eps_h = 1.

    ratio is the inner permittivity; kappa is R / screening length.
    The energy is a quadratic form in f, built from linear elements.
    Returns gain at fixed boundary potential, gain at fixed boundary
    charge, inner field, and outer field at the pole.
    """
    n_in = 800
    r = np.concatenate((np.linspace(0, 1, n_in + 1),
                        np.geomspace(1, outer, 2001)[1:]))
    a, b = r[:-1], r[1:]
    h, mid = b - a, (a + b) / 2
    eps = np.where(mid < 1, ratio, 1.0)
    k2 = np.where(mid < 1, kappa**2, 0.0)
    stiff = eps * (b**3 - a**3) / (9 * h**2)
    mass = eps * (2 + k2 * mid**2) * h / 18
    diag = np.zeros(len(r))
    diag[:-1] += stiff + 2 * mass
    diag[1:] += stiff + 2 * mass
    off = mass - stiff
    bands = np.zeros((2, len(r) - 1))
    bands[0] = diag[1:]
    bands[1, :-1] = off[1:]
    load = np.zeros(len(r) - 1)
    load[-1] = 1.0
    response = solveh_banded(bands, load, lower=True)
    compliance = response[-1]
    uniform_energy = outer**3 / 6
    gain_potential = outer**2 / (2 * compliance) - uniform_energy
    boundary_load = outer**2 / 3
    gain_charge = uniform_energy - boundary_load**2 * compliance / 2
    f = outer * response / compliance
    inner_field = f[n_in - 1]
    pole_field = (f[n_in] - f[n_in - 1]) / h[n_in]
    return gain_potential, gain_charge, inner_field, pole_field


# Direct energies and fields against the closed formulas.
METAL = 1e6
direct = {}
for x in (0.5, 2.0, 3.0, 10.0, METAL):
    g_pot, g_charge, e_in, e_pole = solve_sphere(x)
    direct[x] = (g_pot, g_charge, e_in, e_pole)
    expected = beta_formula(x) / 2
    assert abs(g_pot / expected - 1) < 1e-3
    assert abs(g_charge / expected - 1) < 1e-3
    assert abs(e_in / (3 / (x + 2)) - 1) < 1e-3
    assert abs(e_pole / (3 * x / (x + 2)) - 1) < 3e-3
    overlap = (x - 1) * e_in / 6
    assert abs(g_pot / overlap - 1) < 1e-5
direct_ratio = direct[3.0][0] / direct[METAL][0]
assert abs(direct_ratio - 0.4) < 4e-4

# Example inputs: rough values for silicon in a silica film.
eps_host, eps_embryo = 3.9, 11.7
radius, thickness = 1.5, 15.0        # nm
field_MV_cm = 3.0
field = field_MV_cm * 0.1            # V/nm
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
x = eps_embryo / eps_host
beta = beta_formula(x)
gain_metal = eps_host * radius**3 * field**2 / (2 * coulomb)
gain_diel = beta * gain_metal

# Unit check: SI overlap energy with the numerically found inner field.
volume = 4 * np.pi * (radius * 1e-9)**3 / 3
si_gain = (0.5 * const.epsilon_0 * (eps_embryo - eps_host) * volume
           * direct[3.0][2] * (field * 1e9)**2 / const.e)
assert abs(si_gain / gain_diel - 1) < 1e-3

# Electrode images: unit dipoles spaced by the film thickness (= 1).
n = np.arange(-2000, 2001)


def dipole_potential(rho, z, centres):
    dz = z - centres
    return np.sum(dz / (rho**2 + dz**2)**1.5)


for plane in (-0.5, 0.5):
    alone = dipole_potential(0.3, plane, np.array([0]))
    assert abs(dipole_potential(0.3, plane, n) / alone) < 1e-6
images, step = n[n != 0], 1e-3
image_field = -(dipole_potential(0, step, images)
                - dipole_potential(0, -step, images)) / (2 * step)
assert abs(image_field / (4 * zeta(3)) - 1) < 1e-4
c = 4 * zeta(3) * (radius / thickness)**3
metal_image_factor = 1 / (1 - c)
diel_image_factor = 1 / (1 - beta * c)
ratio_images = beta * diel_image_factor / metal_image_factor

# Imperfect metal: sharp-edged Thomas-Fermi sphere, core permittivity 1.
# Electron spill-out is left out; it can cancel or reverse the drop in
# gain, so this model fixes neither the size nor the sign of the change.
screening_length = 0.05              # nm, rough
kappa = radius / screening_length
eps_effective = (kappa * spherical_in(1, kappa, derivative=True)
                 / spherical_in(1, kappa))
beta_screened = beta_formula(eps_effective / eps_host)
g_screened = solve_sphere(1 / eps_host, kappa)[0]
assert abs(2 * g_screened / beta_screened - 1) < 1e-3

# Other neglected effects.
eps_small = 9.0                     # rough value for a small particle
beta_small = beta_formula(eps_small / eps_host)
inner_field = 3 / (x + 2) * field_MV_cm
pole_diel = 3 * x / (x + 2) * field_MV_cm
pole_metal = 3 * field_MV_cm
inner_drop = 2 * radius * inner_field * 0.1
charging = coulomb / (2 * eps_host * radius)
thermal = const.k * 300 / const.e
sigma = 0.1                         # J/m^2, assumed
interface = sigma * 4 * np.pi * (radius * 1e-9)**2 / const.e
barrier, mass_ratio = 3.0, 0.5      # eV and electron masses, rough


def barrier_energy(r):
    return barrier - field * (r - radius**3 / r**2)


assert barrier_energy(thickness / 2) > 0
decay = np.sqrt(2 * mass_ratio * const.m_e * const.e) / const.hbar * 1e-9
tunnel_exponent = 2 * decay * quad(
    lambda r: np.sqrt(barrier_energy(r)), radius, thickness / 2)[0]

print("INPUTS (rough values, silicon in silica)")
print(f"host permittivity: {eps_host:.1f}")
print(f"embryo permittivity: {eps_embryo:.1f}")
print(f"permittivity ratio: {x:.2f}")
print(f"embryo radius: {radius:.1f} nm")
print(f"film thickness: {thickness:.1f} nm")
print(f"applied field: {field_MV_cm:.1f} MV/cm")
print(f"same field for the energy formula: {field:.2f} V/nm")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print("MAIN RESULTS")
print(f"beta, dielectric: {beta:.4f}")
print(f"gain, ideal metal: {gain_metal:.4f} eV")
print(f"gain, dielectric: {gain_diel:.4f} eV")
print(f"gain ratio, direct finite elements: {direct_ratio:.4f}")
for label, value in (("dielectric", 3.0), ("metal", METAL)):
    gp, gq = direct[value][:2]
    print(f"{label}: direct gain/(eps_h R^3 E0^2), "
          f"fixed potential {gp:.4f}, fixed charge {gq:.4f}")
for value in (2, 4, 10):
    print(f"gain ratio at permittivity ratio {value}: "
          f"{beta_formula(value):.3f}")
print("FIELDS")
print(f"inside dielectric: {inner_field:.2f} MV/cm")
print(f"outer pole, dielectric: {pole_diel:.2f} MV/cm")
print(f"outer pole, metal: {pole_metal:.2f} MV/cm")
print(f"voltage across dielectric sphere: {inner_drop:.2f} V")
print("NEGLECTED EFFECTS")
print(f"electrode-image factor, metal: {metal_image_factor:.4f}")
print(f"electrode-image factor, dielectric: {diel_image_factor:.4f}")
print(f"gain ratio with electrode images: {ratio_images:.4f}")
print(f"metal screening length (rough): {screening_length:.2f} nm")
print(f"effective permittivity of screened metal, sharp edge: {eps_effective:.1f}")
print(f"beta of screened metal, sharp edge: {beta_screened:.3f}")
print(f"gain of screened metal, sharp edge: {beta_screened*gain_metal:.3f} eV")
print(f"dielectric/screened-metal gain, sharp edge: {beta/beta_screened:.3f}")
print(f"reduced embryo permittivity (rough): {eps_small:.1f}")
print(f"ideal-metal gain ratio with it: {beta_small:.3f}")
print(f"one-electron charging energy, metal in unbounded host: {charging:.3f} eV")
print(f"tunnel barrier (rough): {barrier:.1f} eV")
print(f"tunnel mass (rough): {mass_ratio:.1f} electron masses")
print(f"tunnelling exponent to electrode: {tunnel_exponent:.1f}")
print(f"thermal energy at 300 K: {thermal:.4f} eV")
print(f"assumed interface energy: {sigma:.1f} J/m^2")
print(f"interface cost of the sphere: {interface:.1f} eV")
print("OK")
```

It prints:

```
INPUTS (rough values, silicon in silica)
host permittivity: 3.9
embryo permittivity: 11.7
permittivity ratio: 3.00
embryo radius: 1.5 nm
film thickness: 15.0 nm
applied field: 3.0 MV/cm
same field for the energy formula: 0.30 V/nm
e^2/(4 pi eps0): 1.4400 eV nm
MAIN RESULTS
beta, dielectric: 0.4000
gain, ideal metal: 0.4113 eV
gain, dielectric: 0.1645 eV
gain ratio, direct finite elements: 0.4000
dielectric: direct gain/(eps_h R^3 E0^2), fixed potential 0.2000, fixed charge 0.2000
metal: direct gain/(eps_h R^3 E0^2), fixed potential 0.5001, fixed charge 0.4999
gain ratio at permittivity ratio 2: 0.250
gain ratio at permittivity ratio 4: 0.500
gain ratio at permittivity ratio 10: 0.750
FIELDS
inside dielectric: 1.80 MV/cm
outer pole, dielectric: 5.40 MV/cm
outer pole, metal: 9.00 MV/cm
voltage across dielectric sphere: 0.54 V
NEGLECTED EFFECTS
electrode-image factor, metal: 1.0048
electrode-image factor, dielectric: 1.0019
gain ratio with electrode images: 0.3988
metal screening length (rough): 0.05 nm
effective permittivity of screened metal, sharp edge: 29.0
beta of screened metal, sharp edge: 0.682
gain of screened metal, sharp edge: 0.281 eV
dielectric/screened-metal gain, sharp edge: 0.586
reduced embryo permittivity (rough): 9.0
ideal-metal gain ratio with it: 0.304
one-electron charging energy, metal in unbounded host: 0.123 eV
tunnel barrier (rough): 3.0 eV
tunnel mass (rough): 0.5 electron masses
tunnelling exponent to electrode: 56.5
thermal energy at 300 K: 0.0259 eV
assumed interface energy: 0.1 J/m^2
interface cost of the sphere: 17.6 eV
OK
```
